# When a higher-field burst restores a fatigued hafnia capacitor: test program

```python
"""Result under test: a higher-field burst restores a fatigued ferroelectric
capacitor only if polar volume survives AND switching relaxes the pinning bias.
Hysteron: state s=+1/-1, coercive field Ec, local bias b; it switches up if
E+b>Ec and down if E+b<-Ec. Trapped charge follows db/dt=(s*B-b)/tau.
Em: normal amplitude, Eh: recovery amplitude, w=Em-Ec for the mean hysteron.
Fields are in MV/cm, times in us, polarization in uC/cm2.
Material parameters are rough round choices for a 10 nm hafnia-based film."""
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm, multivariate_normal

Ps, Em, Eh = 20.0, 2.0, 3.0
Ec0, B0, sdE, sdB = 1.2, 1.3, 0.15, 0.15
tau, half = 100.0, 1.0
pinned, dead = 0.40, 0.05
healthy = 1 - pinned - dead
w = Em - Ec0


def hold(film, field, duration, relaxation=tau):
    """Apply a constant field; switching happens at its start."""
    local = field + film.b
    film.s = np.where(local > film.Ec, 1.0,
                      np.where(local < -film.Ec, -1.0, film.s))
    target = film.s * film.B
    film.b = target + (film.b - target) * np.exp(-duration / relaxation)


def cycle(film, amplitude, duration, h=half, first=1, relaxation=tau):
    for k in range(int(round(duration / h))):
        hold(film, first * amplitude * (-1) ** k, h, relaxation)


def clone(film):
    return SimpleNamespace(**{k: np.copy(v) for k, v in vars(film).items()})


def switches(film, amplitude):
    """Which hysterons switch in a fast loop with frozen bias?"""
    probe = clone(film)
    hold(probe, amplitude, 0.0)
    up = probe.s.copy()
    hold(probe, -amplitude, 0.0)
    return up != probe.s


def two_pr(film, amplitude):
    return 2 * Ps * float(np.sum(film.weight * switches(film, amplitude)))


def single(b, s, size=1):
    one = np.ones(size)
    return SimpleNamespace(Ec=Ec0 * one, B=B0 * one, b=b * one,
                           s=s * one, weight=one / size)


def population(pinned_part, healthy_part, n=100):
    z = norm.ppf((np.arange(n) + 0.5) / n)
    ec, bb = np.meshgrid(Ec0 + sdE * z, B0 + sdB * z)
    ec, bb = ec.ravel(), bb.ravel()
    one = np.ones(n * n)
    return SimpleNamespace(
        Ec=np.tile(ec, 3), B=np.tile(bb, 3),
        b=np.concatenate([0 * bb, bb, -bb]),
        s=np.concatenate([-one, one, -one]),
        weight=np.concatenate([healthy_part * one, pinned_part / 2 * one,
                               pinned_part / 2 * one]) / n**2)


def prob(a, limit):
    """Probability that Ec+a*B is below limit."""
    return norm.cdf((limit - Ec0 - a * B0) / math.hypot(sdE, a * sdB))


def joint(a, low, high):
    """Probability that Ec+a*B<low and Ec+B<high."""
    cov = [[sdE**2 + a*a*sdB**2, sdE**2 + a*sdB**2],
           [sdE**2 + a*sdB**2, sdE**2 + sdB**2]]
    return float(multivariate_normal.cdf([low, high],
                 mean=[Ec0 + a*B0, Ec0 + B0], cov=cov))


# Two persistent states of the same hysteron at the same normal amplitude.
free, stuck = single(0.0, -1), single(B0, 1)
cycle(free, Em, 20 * tau)
cycle(stuck, Em, 20 * tau)
ripple = B0 * math.tanh(half / (2 * tau))
assert switches(free, Em)[0] and not switches(stuck, Em)[0]
assert abs(abs(free.b[0]) - ripple) < 1e-6
assert abs(stuck.b[0] - B0) < 1e-9

# Required burst amplitude and duration from direct evolution.
for amplitude, expected in [(Ec0 + B0 - 0.02, False), (Ec0 + B0 + 0.02, True)]:
    for sign in (-1, 1):
        trial = single(sign * B0, sign)
        cycle(trial, amplitude, 3 * tau)
        cycle(trial, Em, 5 * tau)
        assert bool(switches(trial, Em)[0]) == expected
t_burst = tau * math.log(B0 / w)
burst_found = []
for sign in (-1, 1):
    trial, elapsed, h = single(sign * B0, sign), 0.0, 0.1
    while not switches(trial, Em)[0]:
        cycle(trial, Eh, 2 * h, h)
        elapsed += 2 * h
        assert elapsed < 5 * tau
    burst_found.append(elapsed)
    assert abs(elapsed - t_burst) < 0.5

# One-polarity pulse: release window and damage to healthy hysterons.
t_low = tau * math.log(2 * B0 / (B0 + w))
t_high = tau * math.log(2 * B0 / (B0 - w))
t_harm = tau * math.log(B0 / (B0 - w))
times = np.arange(0.1, 300, 0.1)
opposite = single(-B0, -1, len(times))
normal = single(0.0, -1, len(times))
for trial in (opposite, normal):
    hold(trial, Eh, times)
    cycle(trial, Em, 3 * tau, 0.1, first=-1)
released = times[switches(opposite, Em)]
unharmed = times[switches(normal, Em)]
assert abs(released[0] - t_low) < 0.5 and abs(released[-1] - t_high) < 0.5
assert abs(unharmed[-1] - t_harm) < 0.5
assert len(released) == round((released[-1] - released[0]) / 0.1) + 1

# Population before, during and after treatment.
fresh = population(0.0, 1.0)
fatigued = population(pinned, healthy)
cycle(fatigued, Em, 5 * tau)
p_fresh, p_before = two_pr(fresh, Em), two_pr(fatigued, Em)
p_during = two_pr(fatigued, Eh)
assert abs(p_before - 2*Ps*(healthy + pinned*prob(1, Em))) < 0.1
assert abs(p_during - 2*Ps*(healthy + pinned*prob(1, Eh))) < 0.1

fixed = clone(fatigued)
cycle(fixed, Eh, 200, relaxation=np.inf)
cycle(fixed, Em, 20, relaxation=np.inf)
p_fixed = two_pr(fixed, Em)
assert abs(p_fixed - p_before) < 1e-9

burst_results = {}
for duration in (50, 200):
    trial = clone(fatigued)
    cycle(trial, Eh, duration)
    cycle(trial, Em, 5 * tau)
    measured = two_pr(trial, Em)
    predicted = 2*Ps*(healthy + pinned*joint(math.exp(-duration/tau), Em, Eh))
    # Finite period and finite population shift the release boundary slightly.
    assert abs(measured - predicted) < 0.4
    burst_results[duration] = (measured, predicted)

pulse_results = {}
for duration in (50, 300):
    trial = clone(fatigued)
    hold(trial, Eh, duration)
    cycle(trial, Em, 5 * tau, first=-1)
    measured, q = two_pr(trial, Em), math.exp(-duration / tau)
    predicted = 2*Ps*(healthy*prob(1-q, Em)
                      + pinned/2*joint(abs(1-2*q), Em, Eh)
                      + pinned/2*prob(1, Em))
    assert abs(measured - predicted) < 0.4
    pulse_results[duration] = (measured, predicted)
cycle(trial, Eh, 200)
cycle(trial, Em, 5 * tau)
p_rescued = two_pr(trial, Em)
assert p_rescued > 0.95 * 2 * Ps * (1 - dead)

destroyed = population(0.0, healthy)
d_before, d_during = two_pr(destroyed, Em), two_pr(destroyed, Eh)
cycle(destroyed, Eh, 200)
cycle(destroyed, Em, 5 * tau)
d_after = two_pr(destroyed, Em)
assert max(abs(d_during - d_before), abs(d_after - d_before)) < 1e-9


# Sine drive spends unequal times in the two states while b is nonzero.
def mean_state(b, amplitude):
    return (math.asin((Ec0+b)/amplitude)
            - math.asin((Ec0-b)/amplitude)) / math.pi


t_sine = tau * quad(lambda b: 1/(b - B0*mean_state(b, Eh)), w, B0)[0]
bias, state, clock, dt, period = B0, 1, 0.0, 0.005, 0.5
while bias >= w:
    local = Eh * math.sin(2*math.pi*clock/period) + bias
    state = 1 if local > Ec0 else -1 if local < -Ec0 else state
    bias += dt * (state*B0 - bias) / tau
    clock += dt
    assert clock < 5 * tau
assert abs(clock - t_sine) < 1.5
assert all(b > B0*mean_state(b, Em) for b in np.linspace(0.01, w-1e-6, 100))

# Sizes of neglected effects, with rough inputs.
eps_r, thickness, gap, sheet_depth = 30.0, 10.0, 0.2, 2.0
eps = eps_r * const.epsilon_0
depol = Ps*1e-2 * gap/thickness / eps / 1e8
p_depol = 2*Ps*(healthy*prob(0, Em-depol)
                + pinned*joint(math.exp(-2), Em-depol, Eh-depol))
charge_min = eps * B0*1e8 * 100
charge_sheet = charge_min * thickness / sheet_depth
wear_slope, breakdown = 8.0, 4.0
wear_factor = math.exp(wear_slope * (Eh-Em))
wear_time = 200e-6 * wear_factor
attempt = 1e-12
Ec_slow = Ec0 * math.log(1e-6/attempt) / math.log(1e-5/attempt)
trap_eV, T1, T2 = 0.5, 298.15, 358.15
tau_hot = tau * math.exp(trap_eV*const.e/const.k * (1/T2 - 1/T1))
power = 4*Ps*1e-6 * Eh*1e6 * thickness*1e-7 / (2*half*1e-6)
k_si, heat_si = 1.5, 1.65
heating = 2*power*math.sqrt(200e-6/(math.pi*k_si*heat_si))

print(f"Ps {Ps:.0f} uC/cm2; film {thickness:.0f} nm")
print(f"Ec mean {Ec0:.2f}, sd {sdE:.2f} MV/cm")
print(f"B mean {B0:.2f}, sd {sdB:.2f} MV/cm")
print(f"Em {Em:.1f}, Eh {Eh:.1f}, mean w {w:.2f} MV/cm")
print(f"tau {tau:.0f} us; drive period {2*half:.0f} us")
print(f"initial pinned {100*pinned:.0f}%, dead {100*dead:.0f}%")
print(f"mean field to reach pinned hysteron {Ec0+B0:.2f} MV/cm")
print(f"bias ripple while cycling {ripple:.4f} MV/cm")
print(f"minimum burst, formula {t_burst:.1f} us")
print(f"minimum burst, faster-drive evolution {burst_found[0]:.1f}, {burst_found[1]:.1f} us")
print(f"one-polarity release window {t_low:.1f} to {t_high:.1f} us")
print(f"window by faster-drive evolution {released[0]:.1f} to {released[-1]:.1f} us")
print(f"healthy pinned after {t_harm:.1f} us; found {unharmed[-1]:.1f} us")
print(f"2Pr fresh at Em {p_fresh:.1f} uC/cm2")
print(f"2Pr fatigued at Em {p_before:.1f} uC/cm2")
print(f"switched polarization (not 2Pr), fatigued at Eh {p_during:.1f} uC/cm2")
print(f"2Pr ceiling with dead volume {2*Ps*(1-dead):.1f} uC/cm2")
print(f"fixed thresholds: 2Pr after burst {p_fixed:.1f} uC/cm2")
for t, (a, c) in burst_results.items():
    print(f"burst {t} us: 2Pr {a:.1f}, formula {c:.1f} uC/cm2")
for t, (a, c) in pulse_results.items():
    print(f"one-polarity {t} us: 2Pr {a:.1f}, formula {c:.1f} uC/cm2")
print(f"300 us pulse then 200 us burst: 2Pr {p_rescued:.1f} uC/cm2")
print(f"destroyed-volume case: before {d_before:.1f} uC/cm2")
print(f"destroyed: at Eh {d_during:.1f}, after {d_after:.1f} uC/cm2")
print(f"minimum sine burst: integral {t_sine:.1f}, evolution {clock:.1f} us")
print(f"relative permittivity {eps_r:.0f}; unscreened gap {gap:.1f} nm")
print(f"largest depolarizing field {depol:.3f} MV/cm")
print(f"200 us burst, fields lowered by it: 2Pr {p_depol:.1f} uC/cm2")
print(f"minimum trapped charge for B {charge_min:.2f} uC/cm2")
print(f"charge if sheet is {sheet_depth:.0f} nm deep {charge_sheet:.1f} uC/cm2")
print(f"rough breakdown {breakdown:.0f} MV/cm; Eh fraction {Eh/breakdown:.2f}")
print(f"rough wear slope {wear_slope:.0f} cm/MV; factor {wear_factor:.0f}")
print(f"200 us burst wear, trapped-charge field ignored: {wear_time:.2f} s at Em")
print(f"attempt time {attempt*1e12:.0f} ps; Ec for 1 us {Ec0:.2f} MV/cm")
print(f"Ec for 10 us by Merz law {Ec_slow:.2f} MV/cm")
print(f"trap barrier {trap_eV:.1f} eV; T {T1:.0f} to {T2:.0f} K")
print(f"tau at higher temperature {tau_hot:.1f} us")
print(f"burst switching loss {power:.0f} W/cm2; silicon heating by it {heating:.1f} K")
print("verified")
```

Output:

```
Ps 20 uC/cm2; film 10 nm
Ec mean 1.20, sd 0.15 MV/cm
B mean 1.30, sd 0.15 MV/cm
Em 2.0, Eh 3.0, mean w 0.80 MV/cm
tau 100 us; drive period 2 us
initial pinned 40%, dead 5%
mean field to reach pinned hysteron 2.50 MV/cm
bias ripple while cycling 0.0065 MV/cm
minimum burst, formula 48.6 us
minimum burst, faster-drive evolution 48.6, 48.6 us
one-polarity release window 21.4 to 164.9 us
window by faster-drive evolution 21.4 to 164.8 us
healthy pinned after 95.6 us; found 95.5 us
2Pr fresh at Em 40.0 uC/cm2
2Pr fatigued at Em 22.1 uC/cm2
switched polarization (not 2Pr), fatigued at Eh 37.9 uC/cm2
2Pr ceiling with dead volume 38.0 uC/cm2
fixed thresholds: 2Pr after burst 22.1 uC/cm2
burst 50 us: 2Pr 30.3, formula 30.4 uC/cm2
burst 200 us: 2Pr 37.9, formula 37.9 uC/cm2
one-polarity 50 us: 2Pr 29.2, formula 29.2 uC/cm2
one-polarity 300 us: 2Pr 0.7, formula 0.7 uC/cm2
300 us pulse then 200 us burst: 2Pr 37.7 uC/cm2
destroyed-volume case: before 22.0 uC/cm2
destroyed: at Eh 22.0, after 22.0 uC/cm2
minimum sine burst: integral 70.8, evolution 71.0 us
relative permittivity 30; unscreened gap 0.2 nm
largest depolarizing field 0.151 MV/cm
200 us burst, fields lowered by it: 2Pr 37.2 uC/cm2
minimum trapped charge for B 3.45 uC/cm2
charge if sheet is 2 nm deep 17.3 uC/cm2
rough breakdown 4 MV/cm; Eh fraction 0.75
rough wear slope 8 cm/MV; factor 2981
200 us burst wear, trapped-charge field ignored: 0.60 s at Em
attempt time 1 ps; Ec for 1 us 1.20 MV/cm
Ec for 10 us by Merz law 1.03 MV/cm
trap barrier 0.5 eV; T 298 to 358 K
tau at higher temperature 3.8 us
burst switching loss 120 W/cm2; silicon heating by it 1.2 K
verified
```
